Fibonacci chain: trace map, invariant and power-law bound on resistance

An electron crossing a periodic superlattice coherently meets a resistance that stays bounded with length if its energy lies inside a miniband, and one that grows exponentially if it lies in a gap. A superlattice grown from two kinds of cell in the Fibonacci order ABAABABA... has no period, yet it is not random either. The question is how fast its resistance can grow at an energy belonging to its spectrum.

Take one orbital per cell, equal hopping t between neighbours, and two site energies. With energies in units of t, the amplitudes obey

ψ_{n+1} + ψ_{n−1} + V_n ψ_n = E ψ_n.

If the physical hopping is −t, the replacement ψ_n → (−1)ⁿψ_n brings the equation to this form without changing E. The values V_A and V_B follow the words

s_0 = B, s_1 = A, s_{k+1} = s_k s_{k−1},

whose lengths are F_0 = F_1 = 1, F_2 = 2, F_3 = 3, F_4 = 5, and so on. Since s_{k+1} begins with s_k for k ≥ 1, the words define an infinite sequence on the sites n ≥ 1. Since s_{k+2} = s_{k+1}s_k ends with s_k, the words with even k also define a sequence on the sites n ≤ 0. Together they give the infinite chain, with Hamiltonian H. Write λ = |V_A − V_B|.

One site carries (ψ_n, ψ_{n−1}) to (ψ_{n+1}, ψ_n) through

T_V = [[E − V, −1], [1, 0]], det T_V = 1,

where the inner brackets are rows. Let M_k be the product for the word s_k, and x_k = ½ tr M_k. Later sites act from the left, so

M_{k+1} = M_{k−1}M_k.

For a 2×2 matrix of unit determinant, the Cayley–Hamilton theorem reads M + M⁻¹ = (tr M)1. Multiply this identity for M_{k−1} by M_k and take the trace:

tr(M_k M_{k−1}) + tr(M_k M_{k−1}⁻¹) = tr M_k tr M_{k−1}.

The first trace is 2x_{k+1}. In the second, M_k = M_{k−2}M_{k−1} gives M_k M_{k−1}⁻¹ = M_{k−2}, whose trace is 2x_{k−2}. The right side is 4x_k x_{k−1}. Hence

x_{k+1} = 2x_k x_{k−1} − x_{k−2}.

This is the Kohmoto–Kadanoff–Tang trace map. Once three successive half-traces are known, it gives the next by two multiplications and one subtraction, without forming the product of F_{k+1} matrices. To start it, extend the recursion one step backwards with M_1 = M_{−1}M_0:

M_{−1} = T_A T_B⁻¹ = [[E − V_A, −1], [1, 0]] [[0, 1], [−1, E − V_B]] = [[1, V_B − V_A], [0, 1]].

The initial data are therefore x_{−1} = 1, x_0 = (E − V_B)/2 and x_1 = (E − V_A)/2.

Now consider

I = x_{k+1}² + x_k² + x_{k−1}² − 2x_{k+1}x_k x_{k−1} − 1.

Its terms containing x_{k+1} are x_{k+1}(x_{k+1} − 2x_k x_{k−1}) = −x_{k+1}x_{k−2}, by the map. In the same expression written one step earlier, the terms containing x_{k−2} are x_{k−2}(x_{k−2} − 2x_k x_{k−1}) = −x_{k−2}x_{k+1}. The remaining terms, x_k² + x_{k−1}² − 1, are common to both, so I does not depend on k. The initial data give

I = 1 + x_0² + x_1² − 2x_0x_1 − 1 = (x_0 − x_1)² = λ²/4.

In this model the invariant is the same at every energy; it measures the contrast between the two cells.

The next step is to connect the spectrum with the size of the traces. Suppose that two neighbouring half-traces, x_k and x_{k+1} with k ≥ 0, both exceed 1 in modulus, and take the first such pair. Then |x_{k−1}| ≤ 1, either because there is no earlier pair or because x_{−1} = 1. The map gives

|x_{k+2}| ≥ 2|x_{k+1}x_k| − |x_{k−1}| > |x_{k+1}x_k| > 1.

At the following step the subtracted term is |x_k|, which is smaller than |x_{k+2}x_{k+1}|, so the argument repeats. By induction |x_{m+2}| > |x_{m+1}x_m| for all m ≥ k. The logarithms then satisfy ln|x_{m+2}| > ln|x_{m+1}| + ln|x_m|, and so grow at least in proportion to F_m. Such an energy escapes: the norm of its transfer matrix is exponential in the length at Fibonacci lengths.

An escaping energy E is not in the spectrum of H. The periodic repetition of s_m has Bloch waves when M_m has an eigenvalue of unit modulus, that is, when |x_m| ≤ 1. The conditions |x_k| > 1 and |x_{k+1}| > 1 persist, by continuity, in an interval (E − ε, E + ε). Every energy there has its first escaping pair at k or earlier, so the interval contains no spectrum of any approximant H_m with m ≥ k. Therefore

‖(H_m − E)ψ‖ ≥ ε‖ψ‖.

For even m, the repetition of s_m agrees with the infinite chain on F_m sites to each side of the origin. If ψ has finite support, H_mψ = Hψ once m is large enough, and the inequality passes to H. Because H is bounded it then holds for all normalizable ψ, and because H is self-adjoint E lies outside its spectrum.

So at an energy in the spectrum no two neighbouring half-traces exceed 1 in modulus. If |x_k| > 1, its neighbours y = x_{k−1} and z = x_{k+1} have modulus at most 1. The invariant is a quadratic equation for x_k,

x_k² − 2yz x_k + y² + z² − 1 − I = 0,

with solutions

x_k = yz ± √[(1 − y²)(1 − z²) + I].

Since y² + z² ≥ 2|yz|, we have (1 − y²)(1 − z²) ≤ (1 − |yz|)². Also √(u² + I) ≤ u + √I for u ≥ 0. Hence

|x_k| ≤ |yz| + (1 − |yz|) + √I = 1 + λ/2 ≡ a.

This holds trivially when |x_k| ≤ 1, so it holds for every k ≥ 0.

Bounded traces do not by themselves bound a matrix: [[1, c], [0, 1]] has trace 2 for any c. The recursion supplies what is missing. From M_k = M_{k−2}M_{k−1} we have M_{k−1} = M_{k−2}⁻¹M_k, and therefore

M_{k+1} = M_{k−2}⁻¹M_k² = M_{k−2}⁻¹(2x_k M_k − 1) = 2x_k M_{k−1} − M_{k−2}⁻¹.

The singular values of a 2×2 matrix of unit determinant are σ and 1/σ, so its inverse has the same operator norm. Thus, for k ≥ 2,

‖M_{k+1}‖ ≤ 2a‖M_{k−1}‖ + ‖M_{k−2}‖.

Let γ be the positive root of

γ³ = 2aγ + 1.

Choose C so that ‖M_j‖ ≤ Cγʲ for j = 0, 1, 2. If the bound holds up to k, then ‖M_{k+1}‖ ≤ Cγ^{k−2}(2aγ + 1) = Cγ^{k+1}, so it holds for all k. With φ = (1 + √5)/2, induction on F_{k+1} = F_k + F_{k−1} gives F_k ≥ φ^{k−1} for k ≥ 1. Consequently

‖M_k‖ ≤ Cγ F_k^β, β = ln γ / ln φ.

Two limits show what this exponent means. At λ = 0 the equation becomes γ³ = 2γ + 1, solved by γ = φ, so β = 1. A uniform chain does reach this rate at its band edge E − V = 2, where the N-site matrix is [[N + 1, −N], [N, 1 − N]]. Inside the band its matrices stay bounded, so the estimate covers the worst energy rather than describing each one. For large λ, γ² = 2a + 1/γ gives γ ≈ √λ and β ≈ ln λ/(2 ln φ): the permitted exponent rises only logarithmically with the contrast.

A sample need not contain a Fibonacci number of cells. For length N, take the largest F_{k₁} ≤ N with k₁ ≥ 1. The infinite word begins with s_{k₁}s_{k₁−1}, and the remainder N − F_{k₁} is less than F_{k₁−1}, so the remaining cells are a prefix of s_{k₁−1}. Repeating the division gives

M(N) = M_{k_r} ... M_{k₂}M_{k₁}, k_j − k_{j+1} ≥ 2, k_r ≥ 1.

Multiplying the separate norm bounds would be too weak: the exponents k_j can add up to order k₁², which is not a power of N. Instead, keep M(N) as a linear combination of the four matrices

1, M_{k−1}, M_k, M_{k+1},

and follow the sum of the absolute values of its coefficients. To go from level k + 1 to level k, only M_{k+2} has to be replaced. The recursion above, with M_{k−1}⁻¹ = 2x_{k−1} − M_{k−1}, gives

M_{k+2} = 2x_{k+1}M_k + M_{k−1} − 2x_{k−1}.

The coefficient sum therefore grows by at most the factor 1 + 4a. To multiply from the left by M_k, three of the products are

M_k·1 = M_k, M_k² = 2x_k M_k − 1, M_k M_{k+1} = M_{k+2},

the last being reduced as before. For the fourth, use Cayley–Hamilton for the product and then for each factor:

M_k M_{k−1} = 2x_{k+1} − M_{k−1}⁻¹M_k⁻¹
= 2x_{k+1} − (2x_{k−1} − M_{k−1})(2x_k − M_k)
= −M_{k+1} + 2x_k M_{k−1} + 2x_{k−1}M_k − 2x_{k−2}.

The last line used M_{k−1}M_k = M_{k+1} and 2x_{k+1} − 4x_k x_{k−1} = −2x_{k−2}. A multiplication thus costs at most the factor 1 + 6a.

Start with M_{k₁}, whose coefficient sum is 1, and descend to level 1, multiplying by M_{k₂}, M_{k₃}, ... on reaching their levels. There are k₁ − 1 descents. Since the indices differ by at least 2 and end at 1 or above, there are at most (k₁ − 1)/2 multiplications. With K the largest of 1, ‖M_0‖, ‖M_1‖ and ‖M_2‖,

‖M(N)‖ ≤ K[(1 + 4a)√(1 + 6a)]^{k₁−1} ≤ K N^{β′},

β′ = ln[(1 + 4a)√(1 + 6a)] / ln φ,

because N ≥ F_{k₁} ≥ φ^{k₁−1}. This proves power-law control at every length, at the price of a generous exponent.

To turn the norm into a resistance, attach uniform leads with the same hopping and site energy v, so that E − v = 2cos q with 0 < q < π. Write the left-lead wave as c cos qn + s sin qn, and the right-lead wave in the same way, with coefficients c′ and s′ and n counted from the last cell. Then (ψ_1, ψ_0) = S(c, s), where

S = [[cos q, sin q], [1, 0]],

and (c′, s′) = X(c, s) with X = S⁻¹M(N)S. For positive hopping the wave e^{−iqn} moves to the right. An incident wave of unit amplitude with reflection amplitude r has c = 1 + r and s = −i(1 − r), so c + is = 2. The transmitted wave τe^{−iqn} has c′ = τ and s′ = −iτ. Let X = [[p, u], [w, g]]. Inverting it gives

c = τ(g + iu), s = τ(−w − ip),

2 = c + is = τ[(p + g) + i(u − w)].

With 𝒯 = |τ|² and pg − uw = 1,

1/𝒯 = ¼[(p + g)² + (u − w)²] = ½ + ¼(p² + u² + w² + g²).

The sum of squares equals σ² + σ⁻² ≤ 2‖X‖², where σ = ‖X‖. The matrix SᵀS has trace 2 and determinant sin²q, hence eigenvalues 1 ± |cos q|. The two-terminal Landauer resistance of one spin-degenerate transverse mode therefore obeys

R = h/(2e²𝒯) ≤ (h/2e²)[½ + ½κ²‖M(N)‖²],

κ² = (1 + |cos q|)/(1 − |cos q|).

At fixed E in the spectrum and strictly inside the lead band, R grows at most as N^{2β′}, and at most as N^{2β} along Fibonacci lengths. At a lead band edge κ² diverges and the estimate fails. Since v may be chosen freely, any chosen energy in the spectrum can be placed inside a lead band.

For numerical work there is a finite version. If |x_K| ≤ 1, no escaping pair can occur up to index K, since it would force |x_K| > 1. All the bounds then hold for lengths up to F_K. An energy from the spectrum of a periodic approximant can thus be used without claiming that it belongs to the infinite chain's spectrum.

Consider a GaAs/AlGaAs superlattice with rough typical parameters: barriers of 2.0 nm and 0.25 eV, wells of 5.0 nm (A) and 5.6 nm (B), and masses of 0.067 and 0.092 electron masses in well and barrier. For a periodic structure with well width d and barrier width b, continuity of ψ and ψ′/m gives the Kronig–Penney condition

cos θ = cos kd cosh ηb + ½(ρ − 1/ρ) sin kd sinh ηb,

where k and η are the wave number in the well and the decay constant in the barrier, and ρ = (η/m_b)/(k/m_w). Solving it numerically for the lowest miniband and taking Fourier coefficients in θ gives centres at 76.99 meV (A) and 66.85 meV (B), and hoppings of 12.77 and 10.43 meV. The chain uses their mean, t = 11.60 meV. Then

λ = (76.99 − 66.85)/11.60 = 0.874,
I = λ²/4 = 0.191,
a = 1 + λ/2 = 1.437.

The cubic gives γ = 1.848 and β = 1.28, so the resistance exponent is at most 2.55 along Fibonacci lengths. The bound for all lengths is 2β′ = 12.6, which establishes a power law but is no estimate of the actual growth.

Diagonalizing a ring of F_14 = 610 cells supplies an energy 0.298 meV above the mean of the two site energies, where v is also placed. Its half-traces begin 0.231, −0.206, −1.095, 0.219, and the largest modulus up to k = 14 is 1.300, below a. For comparison, take the middle of the ring's widest gap, 7.50 meV below the mean site energy; that gap is 6.8 meV wide. Multiplying the transfer matrices gives, per transverse mode:

N = 8: 18.3 kΩ in the band, 58.4 kΩ in the gap
N = 21: 18.5 kΩ, 3.63 MΩ
N = 55: 26.7 kΩ, 2.5×10⁸ kΩ
N = 144: 96.6 kΩ, 1.2×10²¹ kΩ
N = 377: 670 kΩ, 1.8×10⁵⁴ kΩ

In the gap, ln R rises by 0.328 per cell both from 55 to 144 cells and from 144 to 377. The huge values are formal results of the coherent model, not attainable resistances. In the band the growth is uneven: the resistance is nearly the same at 8 and 21 cells but varies between about 13 and 33 kΩ at the lengths between them, while the last two entries give a local exponent ln(670/96.6)/ln(377/144) = 2.0. These lengths do not determine an asymptotic exponent. The longest entry is also sensitive to the energy: the rounded values 0.298 meV, t = 11.60 meV and λ = 0.874 give 615 instead of 670 kΩ. The explicit bound at 55 cells is 6.6×10⁵ kΩ, far above the computed 26.7 kΩ. Among all 610 ring energies, the largest matrix norm rises from 177 at 55 cells to 1346 at 377, an effective exponent of 1.06, compared with β = 1.28. The growth is uneven here too: between successive Fibonacci lengths in this range the local exponent varies from 0.9 to 1.2.

Several simplifications matter in a real superlattice. The two hoppings differ by 2.3 meV, and second-neighbour hopping has magnitude 1.2 to 1.5 meV, so the single-hopping chain is only a moderate approximation. For a 13-cell Fibonacci period, the continuum model narrows the lower main gap from 6.9 to 5.0 meV and moves its middle from 7.4 to 9.2 meV below the mean site energy; the upper main gap then becomes slightly the wider of the two. Letting the well mass increase as 1 + E/(1.42 eV) lowers t to 11.0 meV and raises λ to 0.90. The continuum cells still have unit-determinant matrices and obey the same trace map, but with x_{−1} = cos[k(d_B − d_A)], because the common barrier cancels from the trace of M_A M_B⁻¹. Their invariant near the middle of the miniband is 0.145, about a quarter below the chain's 0.191, and it depends weakly on energy.

Disorder and loss of coherence are more serious for the power law, because they remove the exact order and the phase coherence on which its proof rests. A 0.14 nm change in the width of well A shifts its level by 2.6 meV. Giving every cell a random shift of this size, with either sign equally likely, raises the geometric mean resistance at 55 cells from 26.7 to 97 kΩ over 400 realizations, with a statistical uncertainty of about 7%. Averaging the transmission with the thermal weight −∂f/∂E, with the Fermi level at the chosen band energy, gives 28 kΩ at 4 K and 53 kΩ at 77 K for the ordered chain. This average describes only the mode with zero in-plane momentum. In a planar sample the other transverse modes cross at all lower longitudinal energies, gaps included, so the transmission is weighted with f rather than −∂f/∂E. Neglecting the coupling of in-plane and longitudinal motion, this gives about 51 kΩ per mode at 4 K and 46 kΩ at 77 K. Such a measurement does not single out one energy of the spectrum. With an assumed lifetime of 1 ps, the greatest velocity of the uniform chain, 2t/ħ cells per unit time, carries an electron about 35 cells, fewer than the 55 considered. This lifetime may be optimistic: a Fermi level near the middle of the miniband implies roughly 3×10¹⁷ electrons per cm³, and if they come from dopants inside the superlattice, impurity scattering can shorten the coherent distance considerably. The same electrons also change the site energies, because they collect in the deeper B wells. A self-consistent Hartree estimate at 4 K, with a uniform donor density, a relative permittivity of 12.9 and the net charge of each cell treated as a sheet, lowers the mean contrast from 10.1 to 7.2 meV and spreads the A energies over about 1.4 meV according to their surroundings. The result depends on where the charge is placed: equal numbers of donors in every cell give 6.8 and 1.5 meV, while a rough allowance for the width of the charge layers gives a contrast near 7.9 meV. Such a chain no longer has exactly two site energies, so the bound does not strictly apply to it. The 55 cells are 398 nm long, and a field of 0.29 kV/cm already drops t/e across them; linear response needs a much smaller field. The power-law bound therefore concerns ordered, phase-coherent samples with two fixed kinds of cell, at small bias, and the longer entries above describe the model rather than an expected measurement.
